# When the One-Minus-Cosine Relaxation Time Fails for Elastic Scattering: a numerical check

```python
# RESULT UNDER TEST
# Elastic transport obeys v(k) = sum_k' W(k,k') [L(k) - L(k')], L = vector mean
# free path. The recipe L = v/rate, rate = sum W (1 - cos(v,v')), is not generally
# exact. Model: H = hbar (vx kx sx + vy ky sy), point disorder with scalar
# fraction 1-p and sx fraction p. With hbar(vx kx, vy ky) = E(cos phi, sin phi):
#   L = tau0 (2 vx cos phi, 2 vy sin phi/(1+2p)),  1/tau0 = pi A N/hbar,
# A = total disorder strength, N = density of states; sin(max angle) = p/(1+p).
# "cosine" recipe uses 1 - cos(v,v'); "ratio" recipe uses 1 - v.v'/v^2.
# Units: eV, nm, ps; conductivities in e^2/h.
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.special import ellipk, ellipe

HBAR = const.hbar / const.e * 1e12          # eV ps
PLANCK = 2 * np.pi * HBAR                   # eV ps
FREE_CURV = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
SIGMA_X = np.array([[0, 1], [1, 0]], dtype=complex)


def hamiltonian(kx, ky, vx, vy, curvature):
    h = np.zeros(kx.shape + (2, 2), dtype=complex)
    h[..., 0, 0] = h[..., 1, 1] = curvature * (kx**2 + ky**2)
    h[..., 0, 1] = HBAR * (vx * kx - 1j * vy * ky)
    h[..., 1, 0] = np.conj(h[..., 0, 1])
    return h


def conductivity(weight, v, path):
    return PLANCK * np.einsum('i,ia,ib->ab', weight, v, path) / (4 * np.pi**2)


def greatest_angle(theta, v, path):
    """Maximum of the angle between v and path, between grid points too."""
    cross = v[:, 0] * path[:, 1] - v[:, 1] * path[:, 0]
    signed = np.degrees(np.arctan2(cross, (v * path).sum(1)))
    closed_theta = np.append(theta, theta[0] + 2 * np.pi)
    curve = CubicSpline(closed_theta, np.append(signed, signed[0]),
                        bc_type='periodic')
    fine = np.linspace(closed_theta[0], closed_theta[-1], 40 * len(theta) + 1)
    return np.abs(curve(fine)).max()


def solve_surface(E, vx, vy, strength, p, n=720, curvature=0.0,
                  disorder_range=0.0, structureless=False):
    """Golden-rule rates from numerical spinors, then the full linear system."""
    theta = 2 * np.pi * (np.arange(n) + 0.5) / n
    ux, uy = np.cos(theta), np.sin(theta)
    slope = HBAR * np.hypot(vx * ux, vy * uy)
    k = 2 * E / (slope + np.sqrt(slope**2 + 4 * curvature * E))
    kx, ky = k * ux, k * uy
    energies, vectors = np.linalg.eigh(hamiltonian(kx, ky, vx, vy, curvature))
    assert np.allclose(energies[:, 1], E, atol=1e-12)
    spinor = vectors[:, :, 1]

    def band(x, y):
        return np.linalg.eigvalsh(hamiltonian(x, y, vx, vy, curvature))[:, 1]
    step = 1e-4
    grad = np.stack([(band(kx + step, ky) - band(kx - step, ky)),
                     (band(kx, ky + step) - band(kx, ky - step))], 1) / (2 * step)
    v = grad / HBAR
    # weight of d^2k delta(E - energy) for equal steps of the polar angle
    weight = k * (2 * np.pi / n) / (grad[:, 0] * ux + grad[:, 1] * uy)
    if structureless:
        element = np.full((n, n), strength / 2)
    else:
        scalar = np.abs(spinor.conj() @ spinor.T)**2
        spin = np.abs(spinor.conj() @ SIGMA_X @ spinor.T)**2
        element = strength * ((1 - p) * scalar + p * spin)
    q2 = (kx[:, None] - kx)**2 + (ky[:, None] - ky)**2
    element = element * np.exp(-q2 * disorder_range**2)
    W = 2 * np.pi / HBAR * element * weight / (4 * np.pi**2)
    out = W.sum(1)
    # the added rank-one term fixes the surface average of the solution to zero
    matrix = np.diag(out) - W + out.mean() * weight / weight.sum()
    path = np.linalg.solve(matrix, v)
    speed = np.linalg.norm(v, axis=1)
    dot = v @ v.T
    rate_cos = (W * (1 - dot / np.outer(speed, speed))).sum(1)
    rate_ratio = (W * (1 - dot / speed[:, None]**2)).sum(1)
    path_cos, path_ratio = v / rate_cos[:, None], v / rate_ratio[:, None]
    scale = np.linalg.norm(path, axis=1).max()
    return dict(phi=np.arctan2(vy * ky, vx * kx), k=k, v=v, out=out, path=path,
                rate_cos=rate_cos, rate_ratio=rate_ratio,
                angle=greatest_angle(theta, v, path),
                dos=weight.sum() / (4 * np.pi**2),
                sigma=conductivity(weight, v, path),
                sigma_cos=conductivity(weight, v, path_cos),
                sigma_ratio=conductivity(weight, v, path_ratio),
                err_cos=np.abs(path_cos - path).max() / scale,
                err_ratio=np.abs(path_ratio - path).max() / scale)


def dos_formula(E, vx, vy):
    return E / (2 * np.pi * HBAR**2 * vx * vy)


def strength_for(E, vx, vy, tau0):
    return HBAR / (np.pi * dos_formula(E, vx, vy) * tau0)


def exact_path(phi, vx, vy, tau0, p):
    return tau0 * np.stack([2 * vx * np.cos(phi),
                            2 * vy * np.sin(phi) / (1 + 2 * p)], -1)


def cosine_rate(phi, vx, vy, tau0, p):      # needs vx > vy
    m = 1 - (vy / vx)**2
    K, Ei = ellipk(m), ellipe(m)
    cx = 2 / np.pi * (Ei - (1 - m) * K) / m
    cy = 2 / np.pi * (vy / vx) * (K - Ei) / m
    speed = np.hypot(vx * np.cos(phi), vy * np.sin(phi))
    gain = (cx * vx * np.cos(phi)**2 + (1 - 2*p) * cy * vy * np.sin(phi)**2) / speed
    return (1 - gain) / tau0


def ratio_rate(phi, vx, vy, tau0, p):
    x2, y2 = (vx * np.cos(phi))**2, (vy * np.sin(phi))**2
    return (1 - (0.5 * x2 + (0.5 - p) * y2) / (x2 + y2)) / tau0


# Worked example: round model parameters
E, vx, vy, tau0, p, temperature = 0.10, 500.0, 250.0, 0.10, 0.4, 4.0
A = strength_for(E, vx, vy, tau0)
main = solve_surface(E, vx, vy, A, p)

# Closed forms against the numerical solution, over several models
for ratio in (1.0, 0.5, 0.3):
    for frac in (0.0, 0.4, 0.9):
        w = vx * ratio
        s = solve_surface(E, vx, w, strength_for(E, vx, w, tau0), frac)
        assert np.isclose(s['dos'], dos_formula(E, vx, w), rtol=1e-6)
        assert np.allclose(s['out'] * tau0, 1, atol=1e-6)
        ref = exact_path(s['phi'], vx, w, tau0, frac)
        assert np.allclose(s['path'], ref, atol=1e-4)
        assert np.allclose(s['rate_ratio'], ratio_rate(s['phi'], vx, w, tau0, frac),
                           rtol=1e-5)
        if ratio < 1:
            assert np.allclose(s['rate_cos'],
                               cosine_rate(s['phi'], vx, w, tau0, frac), rtol=1e-5)
        # degrees; the tolerance covers the spline interpolation error
        assert abs(s['angle'] - np.degrees(np.arcsin(frac / (1 + frac)))) < 0.01
        sxx = E * tau0 / HBAR * vx / w
        syy = E * tau0 / HBAR * w / vx / (1 + 2 * frac)
        assert np.allclose(s['sigma'], np.diag([sxx, syy]), rtol=1e-5, atol=1e-5)

# Which ingredient breaks which recipe
circle_scalar = solve_surface(E, vx, vx, strength_for(E, vx, vx, tau0), 0.0)
ellipse_scalar = solve_surface(E, vx, vy, A, 0.0)
circle_mixed = solve_surface(E, vx, vx, strength_for(E, vx, vx, tau0), p)
ellipse_flat = solve_surface(E, vx, vy, A, 0.0, structureless=True)
for s in (circle_scalar, ellipse_flat):
    assert s['err_cos'] < 1e-5 and s['err_ratio'] < 1e-5
assert ellipse_scalar['err_ratio'] < 1e-5 and ellipse_scalar['err_cos'] > 0.01
for s in (circle_mixed, main):
    assert s['err_cos'] > 0.01 and s['err_ratio'] > 0.01

# Point of greatest misalignment
phi_star = np.arctan(vx / vy * np.sqrt(1 + 2 * p))
v_star = np.array([vx * np.cos(phi_star), vy * np.sin(phi_star)])
path_star = exact_path(phi_star, vx, vy, tau0, p)
direction_v = np.degrees(np.arctan2(v_star[1], v_star[0]))
direction_path = np.degrees(np.arctan2(path_star[1], path_star[0]))
assert abs(direction_v - direction_path - main['angle']) < 0.01
path_cos_star = v_star / cosine_rate(phi_star, vx, vy, tau0, p)
path_ratio_star = v_star / ratio_rate(phi_star, vx, vy, tau0, p)

# Random walk: mean total displacement from the same starting state
rng = np.random.default_rng(7)
walkers, flights = 300000, 20
table = np.linspace(-np.pi, np.pi, 20001)
cumulative = (table + np.sin(table) + np.pi) / (2 * np.pi)
phi = np.full(walkers, phi_star)
displacement = np.zeros((walkers, 2))
for _ in range(flights):
    time = rng.exponential(tau0, walkers)
    displacement[:, 0] += time * vx * np.cos(phi)
    displacement[:, 1] += time * vy * np.sin(phi)
    turn = np.interp(rng.random(walkers), cumulative, table)
    phi = np.where(rng.random(walkers) < p, -phi, phi) + turn
walk = displacement.mean(0)
walk_error = displacement.std(0) / np.sqrt(walkers)
assert np.all(np.abs(walk - path_star) < 5 * walk_error)   # statistical noise
normal = np.array([v_star[1], -v_star[0]]) / np.linalg.norm(v_star)
sideways = displacement @ normal
assert sideways.mean() > 20 * sideways.std() / np.sqrt(walkers)

# Grid convergence, energy dependence, and neglected effects
coarse = solve_surface(E, vx, vy, A, p, n=360)
grid_shift = np.abs(coarse['sigma'] - main['sigma']).max()
assert grid_shift < 1e-4
higher = solve_surface(1.2 * E, vx, vy, A, p)
assert np.allclose(higher['sigma'], main['sigma'], rtol=1e-5, atol=1e-5)
curved = solve_surface(E, vx, vy, A, p, curvature=FREE_CURV)
xi = 0.5
ranged = solve_surface(E, vx, vy, A, p, disorder_range=xi)

density = E**2 / (4 * np.pi * HBAR**2 * vx * vy)           # nm^-2
area = 0.5 * np.sum(main['k']**2) * 2 * np.pi / len(main['k'])
assert np.isclose(area / (4 * np.pi**2), density, rtol=1e-8)
e2h = const.e**2 / const.h
sig = np.diag(main['sigma'])
mobility = sig * e2h / (density * 1e18 * const.e) * 1e4


def percent(s, name):
    return 100 * (np.diag(s[name]) / np.diag(s['sigma']) - 1)


def pair(a, digits=2):
    return f"{a[0]:.{digits}f}, {a[1]:.{digits}f}"


print(f"Velocities vx, vy: {vx:.0f}, {vy:.0f} nm/ps")
print(f"Energy above Dirac point: {E:.2f} eV")
print(f"Lifetime tau0: {tau0:.2f} ps; sx disorder fraction p: {p:.1f}")
print(f"Density of states N: {main['dos']:.4f} /(eV nm^2)")
print(f"Total disorder strength A: {A:.5f} eV^2 nm^2")
print(f"Carrier density: {density*1e14:.3e} cm^-2")
print(f"Wave vectors at tips kx, ky: {pair([E/HBAR/vx, E/HBAR/vy], 3)} /nm")
print(f"Exact L at tips (x, y): {pair([2*vx*tau0, 2*vy*tau0/(1+2*p)])} nm")
print(f"phi of greatest misalignment: {np.degrees(phi_star):.2f} deg")
print(f"  velocity there (x, y): {pair(v_star)} nm/ps")
print(f"  exact L there (x, y): {pair(path_star)} nm")
print(f"  cosine-recipe L there (x, y): {pair(path_cos_star)} nm")
print(f"  ratio-recipe L there (x, y): {pair(path_ratio_star)} nm")
print(f"  random-walk L there (x, y): {pair(walk)} nm")
print(f"  random-walk standard errors: {pair(walk_error)} nm")
print(f"  directions of v, L: {pair([direction_v, direction_path])} deg")
print(f"  angle between v and L: {direction_v - direction_path:.2f} deg")
tips = np.array([0, np.pi / 2])
print(f"Cosine-recipe times at x, y tips: "
      f"{pair(1/cosine_rate(tips, vx, vy, tau0, p), 4)} ps")
print(f"Ratio-recipe times at x, y tips: "
      f"{pair(1/ratio_rate(tips, vx, vy, tau0, p), 4)} ps")
print(f"Exact L/v at x, y tips: {pair([2*tau0, 2*tau0/(1+2*p)], 4)} ps")
print(f"Exact sigma xx, yy: {pair(sig, 3)} e^2/h")
print(f"Exact sigma xx, yy: {pair(sig*e2h*1e3, 4)} mS")
print(f"Exact mobility xx, yy: {pair(mobility, 0)} cm2/Vs")
print(f"Cosine-recipe sigma xx, yy: {pair(np.diag(main['sigma_cos']), 3)} e^2/h")
print(f"Ratio-recipe sigma xx, yy: {pair(np.diag(main['sigma_ratio']), 3)} e^2/h")
print(f"Cosine-recipe error xx, yy: {pair(percent(main, 'sigma_cos'))} %")
print(f"Ratio-recipe error xx, yy: {pair(percent(main, 'sigma_ratio'))} %")
print("Largest component error of L / largest |L|, cosine and ratio recipes:")
for label, s in (("circle, p=0", circle_scalar), ("ellipse, p=0", ellipse_scalar),
                 (f"circle, p={p}", circle_mixed), (f"ellipse, p={p}", main),
                 ("ellipse, structureless", ellipse_flat)):
    print(f"  {label}: {100*s['err_cos']:.2f}, {100*s['err_ratio']:.2f} %")
print(f"Ellipse, p=0: cosine sigma error xx, yy: "
      f"{pair(percent(ellipse_scalar, 'sigma_cos'))} %")
print(f"Grid shift of sigma, 360 to 720 points: {grid_shift:.1e} e^2/h")
print(f"Sigma at {1.2*E:.2f} eV, same disorder: "
      f"{pair(np.diag(higher['sigma']), 3)} e^2/h")
print("Neglected effects:")
print(f"  curvature scale hbar^2/2m (free mass): {FREE_CURV:.4f} eV nm^2")
print(f"  curvature energy/E at x, y tips: "
      f"{pair(100*FREE_CURV*E/(HBAR*np.array([vx, vy]))**2, 1)} %")
for label, s in (("with curvature", curved), (f"with range {xi} nm", ranged)):
    print(f"  {label}: greatest angle {s['angle']:.2f} deg")
    print(f"    sigma xx, yy: {pair(np.diag(s['sigma']), 3)} e^2/h")
    print(f"    cosine error xx, yy: {pair(percent(s, 'sigma_cos'))} %")
print(f"  level broadening hbar/(E tau0): {100*HBAR/(E*tau0):.2f} %")
kelvin = const.k / const.e
print(f"  kT/E at {temperature:.0f} K and 300 K: "
      f"{pair(100*kelvin*np.array([temperature, 300])/E)} %")
print(f"  (e^2/pi h)/sigma xx, yy (not interference corrections): {pair(100/np.pi/sig)} %")
print("PASS")
```

Printed output:

```
Velocities vx, vy: 500, 250 nm/ps
Energy above Dirac point: 0.10 eV
Lifetime tau0: 0.10 ps; sx disorder fraction p: 0.4
Density of states N: 0.2939 /(eV nm^2)
Total disorder strength A: 0.00713 eV^2 nm^2
Carrier density: 1.469e+12 cm^-2
Wave vectors at tips kx, ky: 0.304, 0.608 /nm
Exact L at tips (x, y): 100.00, 27.78 nm
phi of greatest misalignment: 69.56 deg
  velocity there (x, y): 174.61, 234.26 nm/ps
  exact L there (x, y): 34.92, 26.03 nm
  cosine-recipe L there (x, y): 21.28, 28.54 nm
  ratio-recipe L there (x, y): 23.06, 30.94 nm
  random-walk L there (x, y): 35.41, 26.15 nm
  random-walk standard errors: 0.55, 0.21 nm
  directions of v, L: 53.30, 36.70 deg
  angle between v and L: 16.60 deg
Cosine-recipe times at x, y tips: 0.2327, 0.1087 ps
Ratio-recipe times at x, y tips: 0.2000, 0.1111 ps
Exact L/v at x, y tips: 0.2000, 0.1111 ps
Exact sigma xx, yy: 30.385, 4.220 e^2/h
Exact sigma xx, yy: 1.1771, 0.1635 mS
Exact mobility xx, yy: 5000, 694 cm2/Vs
Cosine-recipe sigma xx, yy: 29.982, 5.178 e^2/h
Ratio-recipe sigma xx, yy: 28.208, 5.430 e^2/h
Cosine-recipe error xx, yy: -1.33, 22.70 %
Ratio-recipe error xx, yy: -7.16, 28.66 %
Largest component error of L / largest |L|, cosine and ratio recipes:
  circle, p=0: 0.00, 0.00 %
  ellipse, p=0: 16.37, 0.00 %
  circle, p=0.4: 20.54, 20.54 %
  ellipse, p=0.4: 16.37, 12.81 %
  ellipse, structureless: 0.00, 0.00 %
Ellipse, p=0: cosine sigma error xx, yy: 6.97, -9.55 %
Grid shift of sigma, 360 to 720 points: 8.0e-13 e^2/h
Sigma at 0.12 eV, same disorder: 30.385, 4.220 e^2/h
Neglected effects:
  curvature scale hbar^2/2m (free mass): 0.0381 eV nm^2
  curvature energy/E at x, y tips: 3.5, 14.1 %
  with curvature: greatest angle 18.53 deg
    sigma xx, yy: 39.011, 6.209 e^2/h
    cosine error xx, yy: -4.32, 25.19 %
  with range 0.5 nm: greatest angle 14.44 deg
    sigma xx, yy: 34.078, 5.190 e^2/h
    cosine error xx, yy: -0.27, 18.24 %
  level broadening hbar/(E tau0): 6.58 %
  kT/E at 4 K and 300 K: 0.34, 25.85 %
  (e^2/pi h)/sigma xx, yy (not interference corrections): 1.05, 7.54 %
PASS
```
